# Why a threefold axis protects the bright heavy-hole exciton doublet

**Question.** The lowest optical transition of a semiconductor quantum dot creates an electron and a heavy hole, and two of the resulting exciton states emit light polarized in the growth plane. In an ideal dot of symmetry $C_{3v}$ on a (111) surface these two states have one energy. In a dot of symmetry $C_{2v}$ they may have two. Which property of the symmetry makes the difference, and how large is the splitting when it is allowed?

**Answer.**

## The states

Let $z$ be the growth axis. The electron has spin projection $\pm\tfrac12$ and the heavy hole $\pm\tfrac32$. I write a pair state as $|s,m\rangle$, with $s=\pm$ for the electron and $m$ for the hole. Both particles occupy nodeless envelopes, unchanged by every symmetry operation of the dot, so a pair state is labelled by its total projection $M$:

- $|-,\tfrac32\rangle$ and $|+,-\tfrac32\rangle$ have $M=+1$ and $-1$;
- $|+,\tfrac32\rangle$ and $|-,-\tfrac32\rangle$ have $M=+2$ and $-2$.

A dipole is a vector and carries $M=0,\pm1$. The first pair is therefore bright and the second, to leading order, dark.

"Symmetry of the dot" means the operations shared by lattice, shape, strain and composition. A (111) surface alone does not ensure $C_{3v}$. There is no magnetic field.

## The mechanism: what a rotation does to the coupling

A rotation $R$ by $\theta=2\pi/n$ about $z$ gives $R|M\rangle=e^{-iM\theta}|M\rangle$. If it is a symmetry, $R^\dagger HR=H$. Since $R|-1\rangle=e^{i\theta}|-1\rangle$ and $\langle+1|R^\dagger=e^{i\theta}\langle+1|$,

$$\langle+1|H|-1\rangle=\langle+1|R^\dagger HR|-1\rangle=e^{4\pi i/n}\langle+1|H|-1\rangle .$$

The coupling must vanish unless $e^{4\pi i/n}=1$, that is, unless $n=1$ or $2$. The two states differ by two units of angular momentum. A twofold axis conserves $M$ modulo 2 and cannot tell them apart; a threefold axis conserves $M$ modulo 3 and can.

The diagonal elements are equal because a vertical mirror reverses the sense of rotation about $z$. It turns $|+1\rangle$ into $|-1\rangle$, up to a phase, and leaves $H$ unchanged.

This does not finish the proof, because other states can mix in. Under a threefold axis $M=+1$ and $M=-2$ have the same rotation phase, so bright and dark states may couple. Sort all states of the dot, including light-hole and excited ones, by that phase. $H$ has no elements between the classes $M\equiv1$ and $M\equiv-1$ (modulo 3), and the mirror maps one class onto the other. The two blocks of $H$ then have identical spectra, whatever mixing occurs inside them. Every level in these classes is doubly degenerate, the bright and the dark heavy-hole pairs included.

For $C_{2v}$ put $x$ and $y$ in the two mirror planes. The phases now matter: take $|+1\rangle=|-,\tfrac32\rangle$ and $|-1\rangle=-|+,-\tfrac32\rangle$, and define

$$|x\rangle=\frac{|-1\rangle-|+1\rangle}{\sqrt2},\qquad |y\rangle=\frac{i(|-1\rangle+|+1\rangle)}{\sqrt2}.$$

Reflection in the $xz$ plane treats these like the coordinates: $x$ is unchanged and $y$ changes sign. Hence $\langle x|H|y\rangle=0$. No operation of the group turns $x$ into $y$, so nothing equates $E_x$ and $E_y$. With equal diagonal elements and a real coupling $h=\langle+1|H|-1\rangle$, the definitions give $E_x=E_0-h$ and $E_y=E_0+h$, so $E_x-E_y=-2h$. Symmetry permits $h$ but does not fix its value, which may be zero. That is the meaning of "may split".

Characters say the same. The bright pair has character $2\cos\theta$ for a rotation and $0$ for a mirror. The mean of $|\chi|^2$ over the group counts the irreducible parts, if they are all different:

$$C_{3v}:\ \frac{2^2+2(-1)^2+3\cdot0}{6}=1,\qquad C_{2v}:\ \frac{2^2+(-2)^2+2\cdot0}{4}=2 .$$

The pair is the single representation $E$ in the first case and $B_1+B_2$ in the second.

**Time reversal.** The exciton has integer total spin, so time reversal squares to $+1$ and Kramers' theorem gives no degeneracy. Time reversal does map the class $M\equiv1$ onto $M\equiv-1$, so it can replace the mirrors in a dot that has only a threefold axis. A magnetic field along $z$ removes both time reversal and the vertical mirrors. The classes are then unrelated and the doublet may split.

**The (001) dot of higher symmetry.** A dot on (001) whose upper and lower halves are equivalent can have symmetry $D_{2d}$, which contains a quarter turn combined with inversion. Inversion gives both bright states the same sign, which cancels in the matrix element, and the quarter turn gives $e^{4\pi i/4}=-1$. This doublet is protected too. A splitting becomes possible when the symmetry falls to $C_{2v}$.

## The first source of splitting: shape

Electron–hole exchange is the process in which the pair recombines virtually and is created again, possibly elsewhere in the dot. Let $F(\mathbf r)$ be the product of the electron and hole envelopes, taken real, and let $r_{cv}$ be the dipole length of a linearly polarized heavy-hole transition. An exciton polarized along $i$ has polarization density $r_{cv}F$ and thus transition charge $\rho_i=-r_{cv}\,\partial_iF$. In atomic units, with dielectric constant $\varepsilon$, the long-range exchange energy is

$$J_{ij}=\frac1\varepsilon\iint\frac{\rho_i(\mathbf r)\rho_j(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .$$

The derivative becomes $ik_i$ in Fourier space and the Coulomb kernel becomes $4\pi/k^2$. The factors $-i$ and $+i$ from the two charges multiply to one:

$$J_{ij}=\frac{4\pi r_{cv}^2}{\varepsilon}\int\frac{d^3k}{(2\pi)^3}\,\frac{k_ik_j}{k^2}\,|F(\mathbf k)|^2 .$$

The in-plane anisotropy is contained in

$$J_{xx}-J_{yy}+2iJ_{xy}=\frac{4\pi r_{cv}^2}{\varepsilon}\int\frac{d^3k}{(2\pi)^3}\,\frac{(k_x+ik_y)^2}{k^2}\,|F(\mathbf k)|^2 .$$

Rotating the integration variable by a symmetry angle leaves $|F|^2$ unchanged and multiplies the right side by $e^{2i\theta}$. This is the earlier phase. A triangular $F$ gives zero, although a triangle is far from round.

A flat, slightly stretched dot shows the size of the effect. Integration over $k_z$ turns $4\pi/k^2$ into $2\pi/q$, with $q$ the in-plane wave number. Take a Gaussian $F$ with rms widths $a(1+e)$ along $x$ and $a(1-e)$ along $y$. To first order in $e$,

$$|F|^2=e^{-a^2q^2}\left(1-2e\,a^2q^2\cos2\phi\right).$$

With $k_x^2-k_y^2=q^2\cos2\phi$, the angular integral of $\cos^22\phi$ is $\pi$, as is that of $\cos^2\phi$ in the round-dot value $J_0$. Hence

$$\frac{J_{xx}-J_{yy}}{J_0}=-2e\,a^2\,\frac{\int_0^\infty q^4e^{-a^2q^2}dq}{\int_0^\infty q^2e^{-a^2q^2}dq}=-2e\,a^2\cdot\frac{3}{2a^2}=-3e .$$

The state polarized along the long axis is lower. Both states have the same total dipole $r_{cv}\int F\,d^3r$, so the transition charges that lie farther apart are smaller, and so is their electrostatic energy.

## The second source: hole mixing

A round envelope does not ensure degeneracy if the lattice or strain is only $C_{2v}$. Keep the four hole projections and write

$$H_{\text{hole}}=-\frac{\Delta}{2}\left(J_z^2-\frac54\right)+\frac{B}{\sqrt3}\left(J_x^2-J_y^2\right).$$

The first term puts heavy holes at $-\Delta/2$ and light holes at $+\Delta/2$. The second equals $(B/2\sqrt3)(J_+^2+J_-^2)$. It changes $m$ by two, so a threefold axis forbids it. Since $J_+^2|-\tfrac12\rangle=2\sqrt3\,|\tfrac32\rangle$, its element between $-\tfrac12$ and $\tfrac32$ is $B$, and likewise between $\tfrac12$ and $-\tfrac32$. For $|B|\ll\Delta$ the bright states become, up to normalization,

$$A=|-,\tfrac32\rangle+\beta|-,-\tfrac12\rangle,\quad A'=|+,-\tfrac32\rangle+\beta|+,\tfrac12\rangle,\quad \beta=-\frac B\Delta .$$

A dipole couples only to total spin 1. The state $|1,1\rangle$ is fixed by the requirement that the raising operator annihilate it, and two lowerings give $|1,-1\rangle$:

$$|1,1\rangle=\tfrac{\sqrt3}{2}|-,\tfrac32\rangle-\tfrac12|+,\tfrac12\rangle,$$
$$|1,-1\rangle=\tfrac12|-,-\tfrac12\rangle-\tfrac{\sqrt3}{2}|+,-\tfrac32\rangle .$$

Let $|X\rangle$ and $|Y\rangle$ be built from these as $|x\rangle$ and $|y\rangle$ were from $|\mp1\rangle$. The spin-1 part of $(A+A')/\sqrt2$ has coefficient $(\sqrt3-\beta)/2\sqrt2$ on $|1,1\rangle$ and the opposite one on $|1,-1\rangle$. For $(A-A')/\sqrt2$ both coefficients are $(\sqrt3+\beta)/2\sqrt2$. So

$$\frac{A+A'}{\sqrt2}\to-\frac{\sqrt3}{2}\left(1-\frac{\beta}{\sqrt3}\right)|X\rangle,\qquad \frac{A-A'}{\sqrt2}\to-i\,\frac{\sqrt3}{2}\left(1+\frac{\beta}{\sqrt3}\right)|Y\rangle .$$

Mixing makes the two dipoles unequal. An unmixed heavy-hole exciton has spin-1 weight $\tfrac34$ and long-range energy $J_{ii}$, so the exchange operator on the spin-1 states is $\tfrac43J_{ij}$. Short-range exchange, from recombination within one cell, adds $S$ to each of them. With $J'_{ii}=J_{ii}+\tfrac34S$ and $t=-\beta/\sqrt3=B/(\sqrt3\Delta)$,

$$E_x-E_y=J'_{xx}(1+t)^2-J'_{yy}(1-t)^2 .$$

This holds to leading order in $B/\Delta$ and $J'/\Delta$. A round dot gives $4tJ'$; without mixing, $J_{xx}-J_{yy}$ remains. The two sources can have opposite signs and cancel. The levels then cross, since the mirrors forbid $x$–$y$ coupling. A disturbance that breaks the mirrors can turn the crossing into an avoided one.

## Numbers for an InGaAs/GaAs dot

The parameters are $\varepsilon=12.5$, $r_{cv}=0.60$ nm, $\Delta=30$ meV, $S=100$ µeV, and vertical rms width of $F$ 1.00 nm. All are rough, and $\Delta$ is chosen small to make mixing visible: in a fully strained film with indium fraction 0.5, strain alone gives roughly 150 meV. At fixed $B$ that would make the mixing contributions below about five times smaller.

Electron and hole are given equal envelopes. This is a simplification on either surface: in a well only about 0.35 eV deep an electron of mass 0.05 has a vertical rms width of at least 1.5 nm, and for wells 2 to 4 nm thick the unequal envelopes lower $J_0$ by 12 to 20%. On (111), strain also produces a piezoelectric field along $z$ that pulls the two apart. This lowers the exchange energies, by anything from under a tenth to more than half, depending on the field and on the hole mass along $z$, but it keeps the threefold symmetry. Electron–hole correlation, also left out, works the other way (see the last section), so the energies below are estimates, not bounds. The integrals $J_{ij}$ were done by numerical quadrature, and the Hamiltonian of all eight electron–hole spin states was diagonalized numerically.

**Triangular dot on (111).** $F$ is the mean of three Gaussians of width 2.60 nm centred 2.00 nm from the axis. Its in-plane rms width is $\sqrt{2.60^2+2.00^2/2}=2.96$ nm. The shape is only mildly triangular: its contours reach 6 to 7% farther toward a vertex than toward an edge. The result is $J_{xx}=J_{yy}=240.5$ µeV.

To let the spins feel the lattice, I add the cubic exchange $b\sum_c s_cJ_c^3$ with $b=5$ µeV, where $c$ runs over the cubic axes and $s_c$, $J_c$ are electron and hole spin components. The computed bright and dark splittings are both zero to the six printed decimals of a µeV. The dark pair acquires 35 parts per million of the bright in-plane strength. This follows from the allowed coupling of $M=+1$ to $-2$. Each cubic axis makes an angle with cosine $1/\sqrt3$ to $z$, so the part of $J_c$ that raises $m$ has magnitude $\tfrac12\sqrt{2/3}\,J_+$. With $\langle\tfrac32|J_+^3|-\tfrac32\rangle=6$ and the electron factor $\tfrac12\cdot1/\sqrt3$, the three axes, whose phases agree, add to

$$3\cdot\frac{1}{2\sqrt3}\cdot\frac68\left(\frac23\right)^{3/2}b=\frac{\sqrt2}{4}\,b=1.77\ \text{µeV}.$$

Divided by the bright–dark gap of 300 µeV and squared, this gives $3.5\times10^{-5}$.

On (001) in $D_{2d}$ the same term leaves the bright pair degenerate and splits the dark pair by 7.5 µeV. With $x$ and $y$ now along cubic axes, the elements of $J_x^3$ and $J_y^3$ from $-\tfrac32$ to $\tfrac32$ are $\tfrac34$ and $\tfrac34i$. They combine to $\tfrac34b(s_x+is_y)$, which couples the two dark states with strength $\tfrac34b$ and splits them by $\tfrac32b$.

**Stretched dot on (001).** The rms widths are 3.15 nm along $x$ and 2.85 nm along $y$, with $B=b=0$. Then $J_{xx}=222.0$ and $J_{yy}=254.0$ µeV, and the formula gives $-32.0$ µeV. The flat-dot rule with $e=0.05$ and the round-dot value $J_0=237$ µeV gives $-3(0.05)(237)=-36$ µeV. Finite height weakens the large wave numbers, which weigh more in the anisotropy than in $J_0$.

Diagonalization gives $-31.8$ µeV. Exchange also couples each bright state to a light-hole pair with strength $J'_{ii}/\sqrt3$, the product of spin-1 amplitudes $\sqrt3/2$ and $1/2$ times $\tfrac43J'_{ii}$. This lowers it by $J_{ii}'^2/3\Delta$. With $J'_{xx}=297$ and $J'_{yy}=329$ µeV the difference is $(329^2-297^2)/90\,000=0.2$ µeV, which accounts for the change.

**Round dot with mixing.** For rms width 3.00 nm and $B=1.00$ meV, $t=1.00/(\sqrt3\cdot30)=0.0192$ and $J'=237+75=312$ µeV. The formula gives $4(0.0192)(312)=24.0$ µeV; diagonalization gives 24.1 µeV. A dot with a perfectly round envelope thus splits. Including $b=5$ µeV changes this by $-1.0$ µeV.

**Cancellation.** In the stretched dot with $B=1.00$ meV the splitting falls to $-7.5$ µeV. Setting the formula to zero gives

$$t=\frac{\sqrt{J'_{yy}}-\sqrt{J'_{xx}}}{\sqrt{J'_{yy}}+\sqrt{J'_{xx}}}=0.0256,\qquad B=\sqrt3\,\Delta\,t=1.33\ \text{meV}.$$

A root search on the full Hamiltonian gives 1.31 meV. This degeneracy depends on tuning; the $C_{3v}$ one does not.

## What a real (111) dot does to the result

Splittings of some tens of µeV, as found here for $C_{2v}$, are of the usual order for InGaAs dots on (001). The zero on (111) belongs to the ideal dot. Stretching the triangle by 1% along $x$ and shrinking it by 1% along $y$ already splits the doublet by 6.4 µeV.

Random alloying breaks the symmetry even when the outline is perfect. Indium and gallium atoms placed at random, with indium fraction $c=0.5$, give a particle a random potential that mixes its ground envelope $\psi_0$ with $\psi_d=\psi_0(x^2-y^2)/2w^2$, where $w=2.96$ nm. The mean square coupling is

$$\langle V^2\rangle=U^2c(1-c)\,v\int\psi_0^2\psi_d^2\,d^3r ,$$

where $U$ is the band-edge shift between the pure compounds (roughly 0.7 eV for electrons, 0.4 eV for holes) and $v$ is the volume per cation, a quarter of the cube of the lattice constant 0.59 nm. A stretch $e$ of a Gaussian envelope changes it by $e\,\psi_d$, so the admixture is the stretch. For harmonic levels $\psi_d$ lies two spacings $1/(2mw^2)$ above the ground level. Masses of 0.05 and 0.10 electron masses give spacings of 87 meV for the electron and 43.5 meV for the hole. Averaging the two stretches, which have the same sign because indium attracts both particles, gives 1.2%. There are two independent distortions, along the axes and along the diagonals, hence a factor $\sqrt2$: $\sqrt2\cdot1.24\cdot6.4\approx11$ µeV. Including higher excited states of a round harmonic dot of the same width raises this to about 17 µeV. Either figure is an order of magnitude, since the levels are not truly harmonic and the integral treats the whole envelope as lying in the alloy. With finite vertical wells 2 to 4 nm thick, a fifth to a half of the electron lies in the GaAs barrier and the 11 µeV falls by about a fifth.

For comparison, the radiative width $\tfrac43\sqrt\varepsilon\,r_{cv}^2(\omega/c_0)^3$, with $c_0$ the speed of light and a photon energy of 1.30 eV, is 0.7 µeV. A source of polarization-entangled photon pairs needs a splitting no larger than about this width, unless the emission is filtered or timed. In this estimate the splitting caused by alloying exceeds that limit by a factor of roughly 15 to 25. A dot made of a pure compound removes this term, since $c(1-c)=0$, provided that the envelopes do not reach far into an alloyed barrier and the shape stays threefold.

Other omissions change energies but not the degeneracy. The electron–hole Coulomb energy, 28.5 meV, is not negligible beside the level spacings, so correlation alters $F$ and with it $J_{ij}$. In a round harmonic dot with the width and masses above, it raises $J_0$ by about 45% and the squared dipole, and hence the radiative width, by about 43%. Correlation has the symmetry of the dot and cannot split the doublet in $C_{3v}$. At 4 K the thermal energy is 0.34 meV. It exceeds the fine structure, so all four states can be populated, but it is far below the level spacings. The least certain inputs are $B$ and $\Delta$: at fixed $B$ a larger $\Delta$, as strong compressive strain can produce, reduces the mixing contribution as $1/\Delta$.
